# Coherent Scatterers in Series: From Ohm's Law to Exponential Resistance: a numerical check

```python
"""
Series law for coherent scatterers in a single-mode wire.
R, T: reflection and transmission probabilities, R + T = 1; rho = R/T.
Result under test: with a uniform random phase between two scatterers,
    mean rho = rho1 + rho2 + 2 rho1 rho2,
so N equal scatterers give ((1 + 2 rho)^N - 1)/2, while adding
probabilities instead of amplitudes gives N rho (Ohm's law).
Typical value: mean ln(1/T) = N ln(1 + rho).
Energies in meV, lengths in nm. Barriers are lists of (height, width).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import jn_zeros

HB2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e21   # meV nm^2
KB = const.k / const.e * 1e3                                # meV/K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e12    # meV nm
R_UNIT = const.h / (2 * const.e**2) / 1e3                   # kilo-ohm

MASS = 0.014          # rough InSb band-edge mass
GAP_BAND = 235.0      # rough InSb band gap, meV
EPS_R = 16.8          # rough static permittivity
E_F = 15.0            # kinetic energy along the wire
TEMP = 0.3            # K
RADIUS, GATE_RADIUS = 30.0, 45.0
BUMP = [(7.0, 25.0)]
MIN_GAP = 100.0


def wave_number(energy, mass=MASS):
    return np.sqrt(energy * mass / HB2_2M)


def scatter(layers, energy=E_F, mass=MASS):
    """Match psi and psi' at every interface; return r and t (left input).
    r refers to the left edge and t to the right edge of the structure."""
    k = wave_number(energy, mass)
    n = len(layers)
    a = np.zeros((2 * n + 2, 2 * n + 2), complex)
    b = np.zeros(2 * n + 2, complex)
    a[0, 0], a[1, 0] = 1, -k
    b[0], b[1] = -1, -k
    for j, (height, width) in enumerate(layers):
        q = wave_number(energy - height + 0j, mass)
        c = 1 + 2 * j
        a[2 * j, c:c + 2] = [-1, -1]
        a[2 * j + 1, c:c + 2] = [-q, q]
        f = np.exp(1j * q * width)
        a[2 * j + 2, c:c + 2] = [f, 1 / f]
        a[2 * j + 3, c:c + 2] = [q * f, -q / f]
    a[2 * n, -1], a[2 * n + 1, -1] = -1, -k
    sol = np.linalg.solve(a, b)
    return sol[0], sol[-1]


def ratio(layers, energy=E_F, mass=MASS):
    r, t = scatter(layers, energy, mass)
    return abs(r)**2 / abs(t)**2


def transfer(layers, energy=E_F):
    """Matrix taking (right-mover, left-mover) from left to right edge."""
    r, t = scatter(layers, energy)
    r_back, _ = scatter(layers[::-1], energy)
    return np.array([[t - r * r_back / t, r_back / t], [-r / t, 1 / t]])


def inverse_T(m, phases):
    """1/T of a chain of equal scatterers; phases[i] = k * gap_i."""
    a, b = m[1, 0] + 0 * phases[0], m[1, 1] + 0 * phases[0]
    for phi in phases:
        u, v = a * np.exp(1j * phi), b * np.exp(-1j * phi)
        a, b = u * m[0, 0] + v * m[1, 0], u * m[0, 1] + v * m[1, 1]
    return abs(b)**2


def mean_rho_from_kron(m, number, phase_mean):
    """Exact mean of R/T; phase_mean is the average of exp(2 i k gap)."""
    kk = np.kron(m, m.conj())
    g = np.diag([1, phase_mean, np.conj(phase_mean), 1])
    return (kk @ np.linalg.matrix_power(g @ kk, number - 1))[3, 3].real - 1


def flux_balance(rhos):
    """R/T of a chain when probabilities, not amplitudes, are added."""
    n = len(rhos)
    a = np.eye(2 * n + 2)
    b = np.zeros(2 * n + 2)
    b[0] = 1.0                       # unit flux enters from the left
    for i, rho_i in enumerate(rhos):
        t = 1 / (1 + rho_i)
        right, left = i, n + 1 + i
        a[right + 1, right] -= t
        a[right + 1, left + 1] -= 1 - t
        a[left, right] -= 1 - t
        a[left, left + 1] -= t
    sol = np.linalg.solve(a, b)
    return sol[n + 1] / sol[n]


def coherent(rho_1, number):
    return ((1 + 2 * rho_1)**number - 1) / 2


k_f = wave_number(E_F)
half_wave = np.pi / k_f
hbar_v = 2 * E_F / k_f
rho = ratio(BUMP)

# One rectangular bump against its closed formula
q_in = wave_number(E_F - BUMP[0][0])
closed = 0.25 * (k_f / q_in - q_in / k_f)**2 * np.sin(q_in * BUMP[0][1])**2
assert abs(rho - closed) < 1e-10

# Two scatterers: solve the whole structure for each gap, then average
step_bump = [(4.0, 15.0), (10.0, 20.0)]
tunnel = [(25.0, 12.0)]
for first, second in [(BUMP, BUMP), (BUMP, step_bump), (step_bump, tunnel),
                      (tunnel, tunnel)]:
    gaps = MIN_GAP + half_wave * np.arange(128) / 128
    pair = np.array([ratio(first + [(0.0, s)] + second) for s in gaps])
    p1, p2 = ratio(first), ratio(second)
    r1_back, r2 = scatter(first[::-1])[0], scatter(second)[0]
    R1, R2 = abs(r1_back)**2, abs(r2)**2
    theta = 2 * k_f * gaps + np.angle(r1_back * r2)
    formula = (1 + R1 * R2 - 2 * np.sqrt(R1 * R2) * np.cos(theta))
    formula = formula / ((1 - R1) * (1 - R2))
    assert np.allclose(1 + pair, formula, rtol=1e-8)
    assert abs(pair.mean() / (p1 + p2 + 2 * p1 * p2) - 1) < 1e-8
    assert abs(np.log(1 + pair).mean() - np.log((1 + p1) * (1 + p2))) < 1e-8
same_gaps = MIN_GAP + half_wave * np.arange(128) / 128
same_pair = np.array([ratio(BUMP + [(0.0, s)] + BUMP) for s in same_gaps])

# Transfer-matrix chain against wave matching of the whole chain
bump_m = transfer(BUMP)
four_gaps = [113.0, 171.0, 208.0]
whole = list(BUMP)
for s in four_gaps:
    whole += [(0.0, s)] + BUMP
chain = inverse_T(bump_m, k_f * np.array(four_gaps)) - 1
assert abs(chain / ratio(whole) - 1) < 1e-8

# Five scatterers: explicit sum over a grid of all four phases
grid = np.pi * np.arange(12) / 12
all_phases = np.array(np.meshgrid(grid, grid, grid, grid)).reshape(4, -1)
inv5 = inverse_T(bump_m, all_phases)
x5, x1 = 2 * inv5 - 1, 1 + 2 * rho
assert abs((inv5 - 1).mean() / coherent(rho, 5) - 1) < 1e-9
assert abs((1.5 * (x5**2).mean() - 0.5) / (1.5 * x1**2 - 0.5)**5 - 1) < 1e-9
# the grid average of a logarithm has a small aliasing error
assert abs(np.log(inv5).mean() - 5 * np.log(1 + rho)) < 1e-5

# Longer chains: averaged products of transfer matrices
for number in (2, 10, 20, 40):
    exact_mean = mean_rho_from_kron(bump_m, number, 0.0)
    assert abs(exact_mean / coherent(rho, number) - 1) < 1e-8

# Incoherent addition and the two-stream Boltzmann equation
unequal = [0.05, 0.7, 2.3, 0.11, 9.0]
assert abs(flux_balance(unequal) - sum(unequal)) < 1e-9
for length in (0.3, 4.0):            # in mean free paths
    e = expm(length * np.array([[-1.0, 1.0], [-1.0, 1.0]]))
    back = -e[1, 0] / e[1, 1]
    through = e[0, 0] + e[0, 1] * back
    assert abs(back / through - length) < 1e-9

# Random wires
rng = np.random.default_rng(7)
samples = 200000
spread = 5 * half_wave
stats = {}
for number in (10, 20):
    gaps = MIN_GAP + spread * rng.random((number - 1, samples))
    inv = inverse_T(bump_m, k_f * gaps)
    mean = coherent(rho, number)
    x_sq = (1 + 2 * (1.5 * x1**2 - 0.5)**number) / 3
    sd = np.sqrt(x_sq - x1**(2 * number)) / 2
    assert abs((inv - 1).mean() - mean) < 5 * sd / np.sqrt(samples)
    logs = np.log(inv)
    log_error = 5 * logs.std() / np.sqrt(samples)
    assert abs(logs.mean() - number * np.log(1 + rho)) < log_error
    stats[number] = ((inv - 1).mean(), sd, np.median(inv - 1),
                     np.mean(inv - 1 < mean))

# Thermal averaging of T for ten bumps, same wires at zero temperature
offsets = np.linspace(-8, 8, 33)
weights = 1 / np.cosh(offsets / 2)**2
weights /= weights.sum()
energies = E_F + KB * TEMP * offsets
m_of_e = np.stack([transfer(BUMP, en) for en in energies], axis=-1)
gaps = MIN_GAP + spread * rng.random((9, 10000, 1))
trans = 1 / inverse_T(m_of_e, gaps * wave_number(energies))
rho_cold = np.mean(1 / trans[:, 16] - 1)
rho_warm = np.mean(1 / (trans @ weights) - 1)

# Gap distributions that do not make the phase uniform
def window_mean(centre, width):
    return np.exp(2j * k_f * centre) * np.sin(k_f * width) / (k_f * width)

rho_round = mean_rho_from_kron(bump_m, 10, window_mean(200.0, 200.0))
narrow = [mean_rho_from_kron(bump_m, 10, window_mean(c, 20.0))
          for c in 200.0 + half_wave * np.arange(60) / 60]
assert max(narrow) > 1.5 * min(narrow)

# Loss of coherence after every ten bumps
rho_segments = flux_balance([coherent(rho, 10)] * 4)

# Subbands (hard-wall cylinder) for the band-edge mass.
# The heavier mass is the same everywhere. A mass that follows the local
# energy also steps at the bump edges; at fixed kinetic energy that step
# turns the rise of the ten-bump mean into a fall.
# The Luttinger estimate keeps only the long-wavelength repulsion, for
# uniform charge and the permittivity of the wire out to the gate.
# Backscattering between electrons lowers the factor; the charge profile of
# the lowest mode and a gate insulator of low permittivity raise it.
scale = HB2_2M / MASS / RADIUS**2
e_conf = scale * jn_zeros(0, 1)[0]**2
e_next = scale * jn_zeros(1, 1)[0]**2 - e_conf
mass_heavy = MASS * (1 + 2 * (e_conf + E_F) / GAP_BAND)
rho_heavy = ratio(BUMP, E_F, mass_heavy)
pitch = MIN_GAP + spread / 2 + BUMP[0][1]
v_int = 2 * COULOMB / EPS_R * (np.log(GATE_RADIUS / RADIUS) + 0.25)
k_lutt = 1 / np.sqrt(1 + 2 * v_int / (np.pi * hbar_v))
low_cut = max(KB * TEMP, hbar_v / (10 * pitch))
dressing = (E_F / low_cut)**(1 - k_lutt)

n_double = 1
while coherent(rho, n_double) < 2 * n_double * rho:
    n_double += 1

print(f"mass {MASS} m_e, kinetic energy {E_F} meV, T {TEMP} K")
print(f"bump height {BUMP[0][0]} meV, width {BUMP[0][1]} nm")
print(f"wave number {k_f:.5f} 1/nm, half wavelength {half_wave:.2f} nm")
print(f"gaps uniform from {MIN_GAP:.0f} to {MIN_GAP + spread:.1f} nm")
print(f"mean pitch d {pitch:.1f} nm")
print(f"one bump: R {rho / (1 + rho):.5f}, T {1 / (1 + rho):.5f}")
print(f"one bump: rho {rho:.5f}, 1+2rho {x1:.5f}")
print(f"two bumps, solved over gaps: mean rho {same_pair.mean():.5f}")
print(f"two bumps: lowest {same_pair.min():.5f}, "
      f"highest {same_pair.max():.5f}")
print(f"two bumps: law {2 * rho + 2 * rho**2:.5f}, ohmic {2 * rho:.5f}")
print("N, ohmic rho, mean coherent rho, typical rho:")
for number in (1, 2, 5, 10, 20, 40):
    print(f"  {number:2d} {number * rho:9.4f} {coherent(rho, number):11.4f} "
          f"{(1 + rho)**number - 1:9.4f}")
print(f"coherent mean is twice ohmic or more from N = {n_double}")
print(f"h/(2e^2) = {R_UNIT:.4f} kilo-ohm")
for number in (10, 20):
    print(f"N={number}: ohmic {R_UNIT * number * rho:.2f}, coherent mean "
          f"{R_UNIT * coherent(rho, number):.2f} kilo-ohm")
print(f"mean free path d/rho {pitch / rho / 1e3:.3f} um")
print(f"growth length of mean {pitch / np.log(x1) / 1e3:.3f} um")
print(f"growth length, typical {pitch / np.log(1 + rho) / 1e3:.3f} um")
print(f"ratio of growth rates {np.log(x1) / np.log(1 + rho):.4f}")
print(f"random wires per N: {samples}")
for number, (avg, sd, med, frac) in stats.items():
    print(f"N={number}: sampled mean {avg:.3f}, std by formula {sd:.3f}")
    print(f"N={number}: median {med:.3f}, share below mean {frac:.3f}")
print("Neglected effects, ten bumps unless said:")
print(f"thermal length {hbar_v / (np.pi * KB * TEMP) / 1e3:.2f} um, "
      f"wire {10 * pitch / 1e3:.2f} um")
print(f"rho at 0 K {rho_cold:.3f}, at {TEMP} K {rho_warm:.3f} (same wires)")
print(f"gaps 100 to 300 nm: mean rho {rho_round:.3f}")
print(f"gap spread 20 nm, coarse scan of mean gap: mean rho {min(narrow):.3f} to {max(narrow):.3f}")
print(f"40 bumps, coherence lost every 10: rho {rho_segments:.3f}")
print(f"confinement energy {e_conf:.1f} meV, next subband +{e_next:.1f} meV")
print(f"uniform heavier mass {mass_heavy:.4f} m_e: one-bump rho "
      f"{rho_heavy:.4f}")
print(f"  ten-bump mean rho {coherent(rho_heavy, 10):.3f}")
print(f"Luttinger parameter (long-wavelength repulsion only, uniform charge and permittivity) {k_lutt:.3f}, one-bump rho times {dressing:.2f}")
print(f"  ten-bump mean rho {coherent(rho * dressing, 10):.2f}")
print("checks complete")
```

Printed output:

```
mass 0.014 m_e, kinetic energy 15.0 meV, T 0.3 K
bump height 7.0 meV, width 25.0 nm
wave number 0.07424 1/nm, half wavelength 42.32 nm
gaps uniform from 100 to 311.6 nm
mean pitch d 230.8 nm
one bump: R 0.08877, T 0.91123
one bump: rho 0.09742, 1+2rho 1.19485
two bumps, solved over gaps: mean rho 0.21383
two bumps: lowest 0.00000, highest 0.42765
two bumps: law 0.21383, ohmic 0.19485
N, ohmic rho, mean coherent rho, typical rho:
   1    0.0974      0.0974    0.0974
   2    0.1948      0.2138    0.2043
   5    0.4871      0.7177    0.5917
  10    0.9742      2.4654    1.5336
  20    1.9485     17.0874    5.4192
  40    3.8969    618.1361   40.2056
coherent mean is twice ohmic or more from N = 8
h/(2e^2) = 12.9064 kilo-ohm
N=10: ohmic 12.57, coherent mean 31.82 kilo-ohm
N=20: ohmic 25.15, coherent mean 220.54 kilo-ohm
mean free path d/rho 2.369 um
growth length of mean 1.296 um
growth length, typical 2.483 um
ratio of growth rates 1.9149
random wires per N: 200000
N=10: sampled mean 2.453, std by formula 3.868
N=10: median 1.174, share below mean 0.711
N=20: sampled mean 17.074, std by formula 55.250
N=20: median 4.258, share below mean 0.793
Neglected effects, ten bumps unless said:
thermal length 4.98 um, wire 2.31 um
rho at 0 K 2.471, at 0.3 K 2.387 (same wires)
gaps 100 to 300 nm: mean rho 2.681
gap spread 20 nm, coarse scan of mean gap: mean rho 0.300 to 29.754
40 bumps, coherence lost every 10: rho 9.862
confinement energy 17.5 meV, next subband +26.9 meV
uniform heavier mass 0.0179 m_e: one-bump rho 0.1019
  ten-bump mean rho 2.697
Luttinger parameter (long-wavelength repulsion only, uniform charge and permittivity) 0.922, one-bump rho times 1.42
  ten-bump mean rho 5.22
checks complete
```
